**Dipole eigenvalues of the fcc lattice and the first polarization instability**

The program builds the Ewald-summed field tensor \(T(\mathbf q)\) of identical point dipoles with polarizability volume \(\alpha\), density \(n\) and cube edge \(a\); a pattern with eigenvalue \(\lambda\) becomes unstable at \(\alpha\lambda=1\). It asserts that \(T\) is traceless, independent of the splitting parameter and in agreement with a direct smooth-cutoff sum. It also asserts the long-wave limits, the Clausius–Mossotti permittivity from both transverse and longitudinal response, and the small-\(q\) curvature formula in 33 directions. At 6280 wedge points and 2000 random points the largest eigenvalue stays below the transverse limit \(4\pi n/3=16.755/a^3\); this is sampling, not a proof. The strongest zone-face pattern found is at L, with \(14.461/a^3\). As a control, the simple cubic lattice is asserted to have a zone-boundary eigenvalue above its own transverse limit. The output also gives rough numbers for solid C60 and a lowest-order estimate of the neglected quadrupoles, which does not change the ordering on the grid at the example's density.

## Numerical verification

```python
"""
Result under test: for identical point dipoles on a face-centred cubic lattice
the largest eigenvalue of the dipole field tensor T(q) is approached by
transverse waves as q -> 0, where it equals 4 pi n / 3. The polarization
catastrophe therefore starts there and not with a zone-boundary pattern.

Symbols (Gaussian units, cube edge a = 1 unless a unit is printed):
  n      sites per volume            q      wavevector
  T(q)   sum over R != 0 of grad grad (1/R) cos(q.R)
  W(q)   sum over R != 0 of grad grad grad (1/R) sin(q.R)
  eta    Ewald splitting parameter   alpha  polarizability volume
  b      radius of a conducting sphere with the same polarizability
An eigenvalue lam of T gives an instability when alpha * lam = 1.
"""
import numpy as np
from scipy.special import erfc
from scipy.constants import epsilon_0

PI = np.pi
EYE = np.eye(3)
rng = np.random.default_rng(7)


def derivative_tensors(R, eta):
    """Second and third derivatives of erfc(eta r)/r (eta = 0 gives 1/r)."""
    r = np.linalg.norm(R, axis=1)
    gauss = np.exp(-(eta * r) ** 2) / np.sqrt(PI)
    B = [erfc(eta * r) / r]
    for l in (1, 2, 3):
        B.append(((2*l - 1) * B[-1] + 2**l * eta**(2*l - 1) * gauss) / r**2)
    RR = R[:, :, None] * R[:, None, :]
    second = B[2][:, None, None] * RR - B[1][:, None, None] * EYE
    third = -(B[3][:, None, None] * RR)[..., None] * R[:, None, None, :]
    BR = B[2][:, None] * R
    for i in range(3):
        for j in range(3):
            third[:, i, i, j] += BR[:, j]
            third[:, i, j, i] += BR[:, j]
            third[:, j, i, i] += BR[:, j]
    return second.reshape(-1, 9), third.reshape(-1, 27)


def integer_points(m):
    g = np.arange(-m, m + 1)
    return np.stack(np.meshgrid(g, g, g, indexing="ij"), -1).reshape(-1, 3)


def fcc_sites(radius):
    p = integer_points(int(2 * radius) + 1)
    p = p[p.sum(1) % 2 == 0] / 2.0
    r = np.linalg.norm(p, axis=1)
    return p[(r > 0) & (r <= radius)]


def build_lattice(kind):
    h = integer_points(8)
    if kind == "fcc":
        R, n = fcc_sites(2.5), 4.0
        parity = h % 2
        h = h[(parity[:, 0] == parity[:, 1]) & (parity[:, 1] == parity[:, 2])]
    else:
        R, n = integer_points(3).astype(float), 1.0
        r = np.linalg.norm(R, axis=1)
        R = R[(r > 0) & (r <= 2.5)]
    G = 2 * PI * h
    return R, G[np.linalg.norm(G, axis=1) < 45.0], n


def ewald(q, lattice, eta=2.4):
    """T as (M,3,3) and W as (M,9,3) for an array of nonzero wavevectors."""
    R, G, n = lattice
    D2, D3 = derivative_tensors(R, eta)
    T_parts, W_parts = [], []
    for start in range(0, len(q), 400):
        qc = q[start:start + 400]
        phase = qc @ R.T
        k = qc[:, None, :] + G[None, :, :]
        k2 = (k**2).sum(-1)
        f = 4 * PI * n * np.exp(-k2 / (4 * eta**2)) / k2
        fkk = (f[..., None, None] * k[..., :, None] * k[..., None, :])
        T = (np.cos(phase) @ D2).reshape(-1, 3, 3) - fkk.sum(1)
        T = T + 4 * eta**3 / (3 * np.sqrt(PI)) * EYE
        fkk = fkk.reshape(len(qc), -1, 9).transpose(0, 2, 1)
        W = (np.sin(phase) @ D3).reshape(-1, 9, 3) + fkk @ k
        T_parts.append(T)
        W_parts.append(W)
    return np.concatenate(T_parts), np.concatenate(W_parts)


fcc = build_lattice("fcc")
n = fcc[2]
lorentz = 4 * PI * n / 3

# --- Ewald sums: splitting independence, trace, direct smooth-cutoff sums ---
q_test = 2 * PI * np.array([[0.7, 0.45, 0.2], [0.5, 0.5, 0.5]])
T_a, W_a = ewald(q_test, fcc, 2.4)
T_b, W_b = ewald(q_test, fcc, 3.0)
eta_change = abs(T_a - T_b).max()
assert eta_change < 1e-9 and abs(W_a - W_b).max() < 1e-8
assert abs(np.trace(T_a, axis1=1, axis2=2)).max() < 1e-9

sites = fcc_sites(26.0)
dist = np.linalg.norm(sites, axis=1)
s = 4.0
u = dist**2 / (2 * s**2)
weight = (1 + u) * np.exp(-u)      # flat to fourth order at the origin
D2, D3 = derivative_tensors(sites, 0.0)
phase = q_test @ sites.T
T_direct = ((weight * np.cos(phase)) @ D2).reshape(-1, 3, 3)
W_direct = ((weight * np.sin(phase)) @ D3).reshape(-1, 9, 3)
del D2, D3
direct_error = abs(T_direct - T_a).max()
# remaining error of the smooth cutoff falls as 1/s^4
assert direct_error < 5e-3
assert abs(W_direct - W_a).max() < 5e-2

# --- long-wave limit and the permittivity from both kinds of wave ---
q_small = 1e-3 * np.array([[0.36, 0.48, 0.8]])
lam_small = np.linalg.eigvalsh(ewald(q_small, fcc)[0])[0]
assert abs(lam_small[1:] - lorentz).max() < 1e-5
assert abs(lam_small[0] + 2 * lorentz) < 1e-5

a_nm, alpha_nm3, cage_nm, gap_eV = 1.42, 0.080, 0.355, 2.0
alpha = alpha_nm3 / a_nm**3


def clausius_mossotti(polarizability):
    load = polarizability * lorentz
    return (1 + 2 * load) / (1 - load)


eps = clausius_mossotti(alpha)
eps_transverse = 1 + 4 * PI * n / (1 / alpha - lam_small[2])
eps_longitudinal = 1 / (1 - 4 * PI * n / (1 / alpha - lam_small[0]))
assert abs(eps_transverse - eps) < 1e-4
assert abs(eps_longitudinal - eps) < 1e-4

# --- curvature at small q from two real-space lattice constants ---
S = (weight / dist).sum() - 8 * PI * n * s**2
quartic = ((sites / dist[:, None])**4).sum(1) - 0.6
K = (weight * quartic / dist).sum()


def curvature(shape):
    """Coefficient c in lam = lorentz - c q^2; shape = sum e_i^2 qhat_i^2."""
    return -S / 15 + 1.25 * K * (shape - 0.2)


directions = np.vstack([[1, 1, 0], [1, 0, 0], [1, 1, 1],
                        rng.normal(size=(30, 3))])
directions = directions / np.linalg.norm(directions, axis=1)[:, None]
q_len = 0.02
lam_dir = np.linalg.eigvalsh(ewald(q_len * directions, fcc)[0])
worst_curvature = 0.0
for d, lam in zip(directions, lam_dir):
    basis = np.linalg.svd(d[None, :])[2][1:].T
    shapes = np.linalg.eigvalsh(basis.T @ np.diag(d**2) @ basis)
    assert shapes.max() <= 0.5 + 1e-12
    predicted = np.sort(curvature(shapes))
    measured = np.sort((lorentz - lam[1:]) / q_len**2)
    worst_curvature = max(worst_curvature, abs(predicted - measured).max())
assert worst_curvature < 2e-4
c_soft = curvature(0.5)
assert K < 0 and c_soft > 0

# --- scan of the irreducible wedge and of random points in the full zone ---
N = 40
idx = np.array([(i, j, k) for i in range(1, N + 1) for j in range(i + 1)
                for k in range(j + 1) if 2 * (i + j + k) <= 3 * N])
q_grid = 2 * PI * idx / N
T_grid, W_grid = ewald(q_grid, fcc)
top = np.linalg.eigvalsh(T_grid)[:, 2]
ratio = (lorentz - top) / (q_grid**2).sum(1)
assert ratio.min() > 0
i_ratio = ratio.argmin()
face = (idx[:, 0] == N) | (2 * idx.sum(1) == 3 * N)
i_face = np.where(face)[0][top[face].argmax()]
lam_face = top[i_face]
assert lam_face < lorentz

primitive_G = 2 * PI * np.array([[-1, 1, 1], [1, -1, 1], [1, 1, -1]])
q_random = rng.uniform(-0.5, 0.5, size=(2000, 3)) @ primitive_G
top_random = np.linalg.eigvalsh(ewald(q_random, fcc)[0])[:, 2]
assert top_random.max() < lorentz

points = {"L": (.5, .5, .5), "X": (1, 0, 0), "W": (1, .5, 0),
          "K": (.75, .75, 0)}
T_points = ewald(2 * PI * np.array(list(points.values())), fcc)[0]
lam_points = np.linalg.eigvalsh(T_points)

# --- control: in the simple cubic lattice a boundary pattern wins ---
simple = build_lattice("sc")
lam_sc = np.linalg.eigvalsh(ewald(PI * np.array([[1., 1., 0.]]), simple)[0])
assert lam_sc.max() > 4 * PI / 3

# --- neglected quadrupoles of spheres with the same polarizability ---
# energy coefficient checked with the image charge of a grounded sphere
d_test = 20.0
V = derivative_tensors(np.array([[0., 0., d_test]]), 0.0)[0]
image = 0.5 * (1/(d_test**2 - 1) - 1/d_test**2 - 1/d_test**4)
assert abs((V**2).sum() / 12 / image - 1) < 0.01

b = alpha ** (1 / 3)
soft_q = q_len * np.array([[1., 1., 0.]]) / np.sqrt(2)
soft_e = np.array([1., -1., 0.]) / np.sqrt(2)
W_soft = ewald(soft_q, fcc)[1][0] @ soft_e
kappa = (W_soft**2).sum() / (6 * q_len**2)
c_with_quad = c_soft - kappa * b**5
b_flip = (c_soft / kappa) ** 0.2
T_quad = T_grid + b**5 / 6 * (W_grid.transpose(0, 2, 1) @ W_grid)
top_quad = np.linalg.eigvalsh(T_quad)[:, 2]
i_quad = top_quad.argmax()

# --- example numbers ---
a_c = (alpha_nm3 * lorentz) ** (1 / 3)
a_face = (alpha_nm3 * lam_face) ** (1 / 3)
a_touch = 2 * np.sqrt(2) * alpha_nm3 ** (1 / 3)
field = 1.0                                   # MV/cm
local_field = field * (eps + 2) / 3
polarization = epsilon_0 * (eps - 1) * field * 1e8 * 100    # uC/cm2
drop = local_field * 1e8 * 2 * cage_nm * 1e-9


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


def show_q(label, i):
    print(label + ": (%.3f, %.3f, %.3f) 2pi/a" % tuple(idx[i] / N))


print("POINT-DIPOLE FCC LATTICE")
print(f"Change of T with eta 2.4 -> 3.0: {eta_change:.1e} 1/a^3")
print(f"Ewald minus direct sum, largest: {direct_error:.1e} 1/a^3")
show("Transverse limit 4 pi n/3", lorentz, "1/a^3")
show("Transverse eigenvalue at |q|a = 0.001", lam_small[2], "1/a^3")
show("Longitudinal eigenvalue, same q", lam_small[0], "1/a^3")
for name, lam in zip(points, lam_points):
    print(f"Eigenvalues at {name}: %.4f %.4f %.4f 1/a^3" % tuple(lam))
print(f"Wedge points: {len(idx)}, random points: {len(q_random)}")
show("Largest zone-face eigenvalue", lam_face, "1/a^3")
show_q("  found at q", i_face)
show("  ratio to transverse limit", lam_face / lorentz)
show("Critical alpha, long wave", 1 / lorentz, "a^3", 5)
show("Critical alpha, best zone face", 1 / lam_face, "a^3", 5)
show("Lattice constant S", S, "1/a")
show("Lattice constant K", K, "1/a")
show("Curvature c, q along [100]", curvature(0.0), "1/a")
show("Curvature c, q along [111]", curvature(1 / 3), "1/a")
show("Curvature c, [110] with e [1,-1,0]", c_soft, "1/a")
show("Curvature c, [110] with e [001]", curvature(0.0), "1/a")
print(f"Curvature formula, largest error: {worst_curvature:.1e} 1/a")
show("Smallest (limit - top)/q^2 on grid", ratio.min(), "1/a")
show_q("  found at q", i_ratio)
show("Simple cubic, q = (pi,pi,0)/a, top", lam_sc.max(), "1/a^3")
show("Simple cubic, 4 pi n/3", 4 * PI / 3, "1/a^3")
print("EXAMPLE: SOLID C60, ROUGH VALUES")
show("Cube edge a", a_nm, "nm", 2)
show("Polarizability volume", alpha_nm3, "nm^3", 3)
show("alpha * 4 pi n/3", alpha * lorentz)
show("alpha * best zone-face eigenvalue", alpha * lam_face)
show("Relative permittivity", eps, "", 3)
show("  with alpha 10% lower", clausius_mossotti(0.9 * alpha), "", 3)
show("  with alpha 10% higher", clausius_mossotti(1.1 * alpha), "", 3)
show("Applied field", field, "MV/cm", 2)
show("Local field", local_field, "MV/cm", 3)
show("Polarization", polarization, "uC/cm2", 3)
show("Unstable cube edge, long wave", a_c, "nm")
show("Unstable cube edge, best zone face", a_face, "nm")
print("NEGLECTED EFFECTS")
show("Cube edge where equal spheres touch", a_touch, "nm")
show("Cage radius (rough)", cage_nm, "nm", 3)
show("Cage gap at long-wave instability",
     a_c / np.sqrt(2) - 2 * cage_nm, "nm")
show("Voltage across one cage", drop, "V", 3)
show("Electronic gap (rough)", gap_eV, "eV", 1)
show("Equivalent sphere radius b", b, "a")
show("Quadrupole coefficient kappa", kappa, "1/a^6", 3)
show("Soft curvature with quadrupoles", c_with_quad, "1/a")
show("Radius b where it changes sign", b_flip, "a")
show("Top with quadrupoles / (4 pi n/3)", top_quad[i_quad] / lorentz)
show_q("  found at q", i_quad)
print("verified")
```

Running it gives:

```
POINT-DIPOLE FCC LATTICE
Change of T with eta 2.4 -> 3.0: 3.2e-14 1/a^3
Ewald minus direct sum, largest: 4.1e-04 1/a^3
Transverse limit 4 pi n/3: 16.7552 1/a^3
Transverse eigenvalue at |q|a = 0.001: 16.7552 1/a^3
Longitudinal eigenvalue, same q: -33.5103 1/a^3
Eigenvalues at L: -28.9212 14.4606 14.4606 1/a^3
Eigenvalues at X: -17.3355 8.6677 8.6677 1/a^3
Eigenvalues at W: -3.1520 -3.1520 6.3041 1/a^3
Eigenvalues at K: -9.0561 -1.6633 10.7194 1/a^3
Wedge points: 6280, random points: 2000
Largest zone-face eigenvalue: 14.4606 1/a^3
  found at q: (0.500, 0.500, 0.500) 2pi/a
  ratio to transverse limit: 0.8631
Critical alpha, long wave: 0.05968 a^3
Critical alpha, best zone face: 0.06915 a^3
Lattice constant S: -4.5849 1/a
Lattice constant K: -0.6740 1/a
Curvature c, q along [100]: 0.4742 1/a
Curvature c, q along [111]: 0.1933 1/a
Curvature c, [110] with e [1,-1,0]: 0.0529 1/a
Curvature c, [110] with e [001]: 0.4742 1/a
Curvature formula, largest error: 4.9e-06 1/a
Smallest (limit - top)/q^2 on grid: 0.0532 1/a
  found at q: (0.025, 0.025, 0.000) 2pi/a
Simple cubic, q = (pi,pi,0)/a, top: 5.3536 1/a^3
Simple cubic, 4 pi n/3: 4.1888 1/a^3
EXAMPLE: SOLID C60, ROUGH VALUES
Cube edge a: 1.42 nm
Polarizability volume: 0.080 nm^3
alpha * 4 pi n/3: 0.4681
alpha * best zone-face eigenvalue: 0.4040
Relative permittivity: 3.641
  with alpha 10% lower: 3.184
  with alpha 10% higher: 4.185
Applied field: 1.00 MV/cm
Local field: 1.880 MV/cm
Polarization: 0.234 uC/cm2
Unstable cube edge, long wave: 1.1026 nm
Unstable cube edge, best zone face: 1.0498 nm
NEGLECTED EFFECTS
Cube edge where equal spheres touch: 1.2187 nm
Cage radius (rough): 0.355 nm
Cage gap at long-wave instability: 0.0696 nm
Voltage across one cage: 0.133 V
Electronic gap (rough): 2.0 eV
Equivalent sphere radius b: 0.3034 a
Quadrupole coefficient kappa: 1.878 1/a^6
Soft curvature with quadrupoles: 0.0481 1/a
Radius b where it changes sign: 0.4897 a
Top with quadrupoles / (4 pi n/3): 0.9999
  found at q: (0.025, 0.025, 0.000) 2pi/a
verified
```
